# Why a eutectic Al-Si alloy can freeze with aluminium dendrites

**Question**

The Al-Si phase diagram has a eutectic at about 12.6 wt% Si. Liquid of that composition should cool to the eutectic temperature and then freeze entirely as a mixture of aluminium and silicon, with no primary phase. Yet I am told that, if it freezes fast enough, the same alloy can contain primary aluminium dendrites, and that the reason is a "skewed coupled zone". Does fast growth move the eutectic point? And why does aluminium appear first, rather than silicon?

**Answer**

The eutectic point does not move. The phase diagram says which phases can coexist at equilibrium, but it contains no growth speed. A moving front must be colder than equilibrium, and below the eutectic temperature $T_E$ a liquid of eutectic composition $C_E$ is supersaturated in both solids. Aluminium alone, silicon alone and the two together can then all grow. Which one leads is a question of kinetics.

Consider steady directional growth at speed $V$ in a positive temperature gradient $G$. All forms advance at the same speed, and the one that needs the least undercooling sits at the warmest position, furthest into the liquid. I take this leading form to be the one selected. That is a physical hypothesis, and it assumes that every form has nucleated.

Compositions $C$ are in wt% Si, and undercoolings $\Delta T$ are measured downward from $T_E$. The liquidus lines, extended straight below $T_E$, are

$$T_{\rm Al}=T_E-m(C-C_E),\qquad T_{\rm Si}=T_E+m_S(C-C_E),$$

with $m,m_S>0$. Solid aluminium contains $kC$, and solid silicon is pure, $C_S=100$. Densities are taken as equal and convection is ignored.

**The undercooling of the eutectic**

Let $z$ point into the liquid from the moving front. A solid of composition $C_s$ rejects solute at the rate $V(C-C_s)$, which diffusion must carry away:

$$-D\,\partial C/\partial z=V(C-C_s).$$

Let the lamellar spacing be $\lambda$, the silicon fraction $f$ and the difference between the solids $\Delta=C_S-kC_E$. The mean solid composition must equal $C_E$, so $f=(C_E-kC_E)/\Delta$. If $\chi(x)$ is 1 over silicon and 0 over aluminium, then

$$C_E-C_s=\Delta(f-\chi),\qquad \chi=f+\sum_{n\ge1}\frac{2\sin n\pi f}{n\pi}\cos\frac{2\pi nx}{\lambda}.$$

For $V\lambda/D\ll2\pi$, each lateral variation decays as $e^{-2\pi nz/\lambda}$, and the liquid field is

$$C=C_E+B_0e^{-Vz/D}+\sum_n B_n\cos\frac{2\pi nx}{\lambda}\,e^{-2\pi nz/\lambda}.$$

The $B_0$ term carries a flux $VB_0$ and balances itself, so $B_0$ is still free. In the other terms I replace $C$ by $C_E$ in the rejected flux, which gives

$$D\frac{2\pi n}{\lambda}B_n=-V\Delta\frac{2\sin n\pi f}{n\pi}
\;\Rightarrow\;
B_n=-\frac{V\Delta\lambda}{D}\frac{\sin n\pi f}{(n\pi)^2}.$$

The average of the cosine is $\sin(n\pi f)/(n\pi f)$ over silicon and $-\sin(n\pi f)/[n\pi(1-f)]$ over aluminium. With $P_f=\sum_n\sin^2(n\pi f)/(n\pi)^3$, the mean liquid compositions are

$$\bar C_{\rm Al}-C_E=B_0+\frac{V\Delta\lambda P_f}{D(1-f)},\qquad
\bar C_{\rm Si}-C_E=B_0-\frac{V\Delta\lambda P_f}{Df}.$$

Curvature also lowers the front temperature. If $\psi$ is the angle of the interface to the horizontal, its curvature is $d(\sin\psi)/dx$ in magnitude. Averaged over a lamella of width $w$ with contact angle $\theta$ at each edge, this is $2\sin\theta/w$. With Gibbs-Thomson coefficients $\Gamma$ (Al) and $\Gamma_S$ (Si), the two parts of the front obey

$$\Delta T=m(\bar C_{\rm Al}-C_E)+\frac{2\Gamma\sin\theta_A}{(1-f)\lambda},\qquad
\Delta T=-m_S(\bar C_{\rm Si}-C_E)+\frac{2\Gamma_S\sin\theta_S}{f\lambda}.$$

Both must have the same $\Delta T$. Dividing the first by $m$ and the second by $m_S$ and adding removes $B_0$. With $1/\bar m=1/m+1/m_S$ and $1/f+1/(1-f)=1/[f(1-f)]$,

$$\Delta T=K_1\lambda V+\frac{K_2}{\lambda},\qquad K_1=\frac{\bar m\Delta P_f}{Df(1-f)},$$

$$K_2=2\bar m\left[\frac{\Gamma\sin\theta_A}{(1-f)m}+\frac{\Gamma_S\sin\theta_S}{fm_S}\right].$$

Setting the derivative $K_1V-K_2/\lambda^2$ to zero gives the spacing of least undercooling, $\lambda_m=\sqrt{K_2/(K_1V)}$. Silicon grows as stiff, faceted plates that do not readily branch or turn, so the mean spacing stays larger. I write it as $\lambda=\phi\lambda_m$. The two terms become $\phi\sqrt{K_1K_2V}$ and $\sqrt{K_1K_2V}/\phi$, hence

$$\Delta T_E=A\sqrt V,\qquad A=(\phi+1/\phi)\sqrt{K_1K_2}.$$

**The undercooling of an aluminium dendrite**

Model the dendrite tip as a paraboloid of tip radius $R$. Let $\rho$ be the distance from its focus, $\vartheta$ the angle from the growth axis and $s=\rho(1+\cos\vartheta)$. Surfaces of constant $s$ are paraboloids, and the dendrite is $s=R$, with its tip at $\rho=R/2$. Since

$$|\nabla s|^2=\frac{2s}{\rho},\qquad \nabla^2s=\frac2\rho,\qquad \frac{\partial s}{\partial z}=\frac s\rho,$$

a field $C(s)$ turns the steady equation $D\nabla^2C+V\partial C/\partial z=0$ into

$$sC''+C'+\frac{V}{2D}sC'=0
\;\Rightarrow\; sC'=-a\,e^{-Vs/2D}.$$

Integrating from far away, where $C=C_0$, gives $C-C_0=aE_1(Vs/2D)$, with $E_1(x)=\int_x^\infty e^{-t}dt/t$. Define $P=VR/2D$. At the tip $\partial s/\partial z=2$, so the solute balance reads

$$\frac{2Da\,e^{-P}}{R}=V(1-k)C_t
\;\Rightarrow\; a=Pe^P(1-k)C_t.$$

The balance holds elsewhere on the surface too: the diffusive flux scales as $|\nabla s|$ and the rejected flux as $(\partial s/\partial z)/|\nabla s|$, and their ratio does not depend on $\rho$. With ${\rm Iv}(P)=Pe^PE_1(P)$,

$$C_t-C_0=(1-k)C_t\,{\rm Iv}
\;\Rightarrow\; C_t=\frac{C_0}{1-(1-k){\rm Iv}(P)}.$$

Diffusion fixes only the product $VR$. To choose $R$ I use the marginal-stability hypothesis: $R$ equals the wavelength at which ripples on a flat front neither grow nor decay. Let $g=V(1-k)C_t/D$ be the magnitude of the solute gradient at the tip. A crest of height $\epsilon$ and wavenumber $\omega$ meets liquid whose liquidus is higher by $mg\epsilon$, while curvature lowers its melting point by $\Gamma\omega^2\epsilon$. These balance at $\omega^2=mg/\Gamma$ when the thermal gradient and the small solute disturbance made by the ripple are neglected. Thus, with $R=2\pi/\omega$,

$$R^2=\frac{\Gamma D}{\sigma mV(1-k)C_t},\qquad \sigma=\frac1{4\pi^2}.$$

Now set $C_0=C_E$, $M=m(1-k)C_E$ and $q=1-(1-k){\rm Iv}$. Substituting $R=2DP/V$ and $C_t=C_E/q$ gives

$$V=\frac{DMP^2}{\pi^2\Gamma q}.$$

The undercooling is the solute part $m(C_t-C_E)=M\,{\rm Iv}/q$ plus the curvature part $2\Gamma/R=\Gamma V/(DP)$. Dividing both by $\sqrt V=(P/\pi)\sqrt{DM/(\Gamma q)}$,

$$\frac{\Delta T_{\rm Al}}{\sqrt V}=\sqrt{\frac{\Gamma M}{Dq}}\left[\pi e^PE_1(P)+\frac1\pi\right].$$

**Why speed changes the winner**

For the eutectic, $\Delta T_E/\sqrt V=A$ is constant. For the dendrite, the ratio contains $E_1(P)\approx-\ln P-0.577$ at small $P$. It grows without limit as $V\to0$, so the eutectic wins at sufficiently low speed for any finite $A$. As speed rises, the logarithm shrinks and the dendrite can catch up, provided $A$ is not too small.

The crossover speed $V^*$ is proportional to $D$ when the other parameters are fixed. Indeed $V/D$ depends only on $P$, and both ratios scale as $D^{-1/2}$, so $P$ and the undercooling at the crossover do not change with $D$.

**Numbers for an Al-Si-like alloy**

I use rough, rounded values: $T_E=850$ K, $k=0.13$, $m=7$ and $m_S=15$ K/wt%, $D=3\times10^{-9}$ m²/s, $\Gamma=2.0\times10^{-7}$ and $\Gamma_S=1.7\times10^{-7}$ K m, $\theta_A=30^\circ$, $\theta_S=65^\circ$ and $\phi=3.2$. Then $\Delta=98.36$ wt%, $f=0.1114$, $P_f=0.00735$ and $\bar m=7\times15/22=4.77$ K/wt%. These give $K_1=1.16\times10^{10}$ K s/m² and $K_2=1.03\times10^{-6}$ K m, so

$$A=(3.2+1/3.2)\sqrt{K_1K_2}=385\ {\rm K/(m/s)^{1/2}}.$$

For each $V$, a numerical root search gives $P$ and hence $\Delta T_{\rm Al}$. At 1 mm/s the eutectic needs 12.2 K and the aluminium dendrite 17.4 K, so the eutectic leads. At 20 mm/s they need 54.4 K and 48.8 K, and the dendrite leads. The crossover is near 10 mm/s, at an undercooling of about 39 K.

The irregular silicon is what brings the crossover down to this range. With $\phi=1$ and all else fixed, $A$ falls to 219 K/(m/s)$^{1/2}$ and the eutectic still leads at 100 mm/s. The equations then cross formally near 290 mm/s, where $V\lambda/D$ is about 1.7 and the slow-diffusion approximation for the lamellae is less accurate.

**Why silicon does not lead instead**

A silicon crystal must collect silicon from a liquid that contains little of it. For an idealised silicon needle, the rejected amount $(1-k)C_t$ is replaced by the collected amount $C_S-C_t$:

$$C_0-C_t=(C_S-C_t){\rm Iv}(P),\qquad
V=\frac{Dm_S(C_S-C_t)P^2}{\pi^2\Gamma_S}.$$

Its undercooling is $m_S(C_E-C_t)+2\Gamma_S/R$. Near the eutectic, $C_S-C_t$ is almost 90 wt%, against about 11 wt% for $(1-k)C_E$ on the aluminium side. The silicon needle therefore needs a liquid richer in silicon than $C_E$ if it is to lead, and the enrichment required grows with speed.

The coupled zone is the range of $C_0$ in which the eutectic is warmer than both needles. As a simplification I keep $\Delta T_E$ at its value for $C_E$, although the silicon fraction of the eutectic, and with it $A$, changes with $C_0$. The edges then follow from setting each needle's undercooling equal to $\Delta T_E$ and solving for $C_0$ numerically:

| $V$ (mm/s) | Al edge (wt% Si) | Si edge (wt% Si) |
|---|---:|---:|
| 0.1 | 12.1 | 15.0 |
| 1 | 11.9 | 18.1 |
| 5 | 12.2 | 22.1 |
| 20 | 13.2 | 27.0 |

The table neglects the effect of the temperature gradient on the needle tips. A simple estimate of its possible size is $GD/V$. At 0.1 mm/s this is 0.3 K for $G=10$ K/mm but 3 K for 100 K/mm, so the first row is safer for the gentler gradients.

This is the skew. The silicon edge moves far to the right because silicon is scarce in the liquid. The aluminium edge first moves slightly left and then right, passing 12.6 wt% at $V^*$. The reversal follows from the difference $\Delta T_{\rm Al}-\Delta T_E$ at $C_E$: it vanishes both as $V\to0$ and at $V^*$, and is positive between them.

Above $V^*$ the alloy at $C_E$ lies outside the zone, on its aluminium side. It then behaves like a hypoeutectic alloy although its composition has not changed. To obtain a fully eutectic structure in this model, either grow more slowly or add silicon. At 20 mm/s, a 16 wt% alloy lies inside the zone, although the same alloy would form primary silicon at 0.1 mm/s.

**How much primary aluminium?**

At 20 mm/s the tip has $P=0.337$, $R=101$ nm and $C_t=19.0$ wt%. Just behind it, let a fraction $f_t$ be solid of composition $kC_t$ and the rest liquid of composition $C_t$. Conservation of silicon gives

$$f_tkC_t+(1-f_t)C_t=C_E
\;\Rightarrow\; f_t=\frac{C_t-C_E}{(1-k)C_t}=0.388.$$

Further back, let the liquid fraction be $L$, with mixed liquid between the arms and no diffusion in the solid. Then $d(LC)=kC\,dL$, or $L\,dC=-(1-k)C\,dL$, so $L\propto C^{-1/(1-k)}$. If the arms' curvature is neglected, the liquid reaches the eutectic front at

$$C_L=C_E+\frac{\Delta T_E}{m}=12.6+\frac{54.4}{7}=20.4\ {\rm wt\%}.$$

The primary mass fraction is therefore

$$f_{\rm Al}=1-(1-f_t)\left(\frac{C_t}{C_L}\right)^{1/(1-k)}\approx0.43.$$

The remaining silicon-rich liquid freezes as eutectic, and the average stays at 12.6 wt%. This estimate needs room for the arms to thicken. For $G=100$ K/mm the dendrites lead by $(54.4-48.8)/100$ mm, or about 56 µm, which is several hundred tip radii. Close to $V^*$ the lead vanishes and the estimate no longer applies. It also assumes that the eutectic between the arms keeps the growth law found at $C_E$. If $A$ is instead computed for the composition of the liquid between the arms, the primary fraction changes little, to 0.42, but the lead falls to about 26 µm.

**How far to trust the crossover**

The inputs are of the usual size for Al-Si, and 20 mm/s is a reasonable speed for laser surface remelting. The value of $V^*$ is at best an order of magnitude, because the two undercooling curves cross at a shallow angle. Changing one item at a time:

- $\phi=3.0$ gives 14 mm/s, and $\phi=3.5$ gives 6.5 mm/s. Larger changes matter much more: $\phi=2.3$ gives 47 mm/s and $\phi=2.0$ gives 79 mm/s, where $V\lambda/D$ is 1.6 and 1.8 and the lamellar approximation is again less accurate. The model keeps $\phi$ the same at all speeds, whereas silicon in real Al-Si changes from coarse flakes to finer fibres as growth becomes faster. A value suited to flakes may therefore be too large near the crossover.
- $\sigma=0.020$ gives 15 mm/s, and $\sigma=0.030$ gives 7.8 mm/s.
- At the crossover $V\lambda/D$ is about 1. Keeping the growth speed in the diffusion equation, with $f$ and the solid compositions held fixed, raises $K_1$ by about 6% at that speed; this factor alone would lower $V^*$ to 7.5 mm/s. An effect of the same order works the other way. The liquid along the front is enriched by $B_0$ of nearly 5 wt%, so the aluminium takes up more silicon and $f$ drops from 0.111 to 0.105. With both effects solved together at the same spacing, the eutectic undercooling at that speed rises only from 39.1 to 39.5 K and $V^*$ is about 9.7 mm/s (9.3 mm/s if $\lambda_m$ is also recomputed).
- Suppose attachment of atoms to silicon facets costs 5 K at the original crossover and varies as $\sqrt V$. That term enters the silicon front condition and is multiplied by $\bar m/m_S=0.318$. The eutectic loses 1.6 K at the original crossover speed, and $V^*$ falls to 8.1 mm/s.
- If $D$ has an activation energy of 30 kJ/mol, 39 K of cooling reduces it by about 18%, and $V^*$ falls to 8.4 mm/s.

Real castings depart further from the model. Their grains may grow into undercooled liquid, nucleation may be difficult, and additions such as strontium change how silicon grows. The figure of 10 mm/s should therefore not be used as a casting limit. Real primary silicon is also faceted rather than a smooth needle, so the silicon edge in the table is less certain than the direction of the skew.
